# Melting Point of a Racemic Conglomerate from Enantiopure Crystal Data: test program

```python
"""
Result under test: a racemic conglomerate (1:1 mixture of enantiopure crystals)
melts at T_c = H / (H/T0 + R ln 2), if the liquid is ideal, H is constant and
the crystals do not take up the other enantiomer.
T0: melting point of an enantiopure crystal, K
H:  its fusion enthalpy, J per mole of molecules;  S = H/T0: its fusion entropy
R:  gas constant;  x: mole fraction of the majority enantiomer in the liquid
Independent road: direct search for the lowest Gibbs energy over the molten
amounts of both enantiomers, with the fusion Gibbs energy found by quadrature.
"""
import numpy as np
from scipy.constants import R, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, xlogy

T0 = 350.0
H = 20000.0
S = H / T0
GRID_STEP = 0.002


def fusion_gibbs(T, heat_capacity_gain=0.0):
    """Pure liquid minus pure crystal, J/mol, from the Gibbs-Helmholtz equation."""
    def integrand(t):
        return (H + heat_capacity_gain * (t - T0)) / t**2
    return T * quad(integrand, T, T0, epsabs=1e-13, epsrel=1e-12)[0]


def melt_gibbs(liquid_r, liquid_s, T, heat_capacity_gain=0.0, w=0.0):
    """Gibbs energy of a partly molten sample relative to all crystals, J."""
    total = liquid_r + liquid_s
    mixing = xlogy(liquid_r, liquid_r) + xlogy(liquid_s, liquid_s)
    mixing = mixing - xlogy(total, total)
    excess = w * liquid_r * liquid_s / np.maximum(total, 1e-300)
    pure = total * fusion_gibbs(T, heat_capacity_gain)
    return pure + R * T * mixing + excess


def molten_amount(amount_r, amount_s, T, **model):
    """Equilibrium amount of liquid, found by search over a grid."""
    r = np.linspace(0, amount_r, round(amount_r / GRID_STEP) + 1)[:, None]
    s = np.linspace(0, amount_s, round(amount_s / GRID_STEP) + 1)[None, :]
    energy = melt_gibbs(r, s, T, **model)
    i, j = np.unravel_index(np.argmin(energy), energy.shape)
    return r[i, 0] + s[0, j]


def temperature_where_molten_exceeds(threshold, amount_r, amount_s, **model):
    low, high = 250.0, 349.9
    assert molten_amount(amount_r, amount_s, low, **model) <= threshold
    assert molten_amount(amount_r, amount_s, high, **model) > threshold
    for _ in range(32):
        middle = 0.5 * (low + high)
        if molten_amount(amount_r, amount_s, middle, **model) > threshold:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def liquidus(x):
    return H / (S - R * np.log(x))


T_c = H / (S + R * np.log(2))

# Fusion Gibbs energy: quadrature against the closed form.
for T in (300.0, 320.0, 345.0):
    assert abs(fusion_gibbs(T) - H * (1 - T / T0)) < 1e-6

# Mixing entropy: count the arrangements of N/2 + N/2 molecules.
N = 1.0e6
counted = (gammaln(N + 1) - 2 * gammaln(N / 2 + 1)) / N
assert abs(counted - np.log(2)) < 2e-5  # finite-N term is about ln(N)/(2N)

# Chemical potential in the liquid: derivative of the total Gibbs energy.
step = 1e-5
for x in (0.5, 0.8):
    slope = (melt_gibbs(x + step, 1 - x, 330.0)
             - melt_gibbs(x - step, 1 - x, 330.0)) / (2 * step)
    assert abs(slope - fusion_gibbs(330.0) - R * 330.0 * np.log(x)) < 1e-3

# Racemic sample: melting starts and ends at one temperature, near 318 K.
start_racemic = temperature_where_molten_exceeds(1e-9, 0.5, 0.5)
end_racemic = temperature_where_molten_exceeds(1 - 1e-9, 0.5, 0.5)
assert abs(start_racemic - T_c) < 1e-4
assert abs(end_racemic - T_c) < 1e-4
assert abs(T_c - 318.0) < 0.5

# Entropy and enthalpy of melting of the conglomerate, from the slope in T.
dT = 0.01
melting_entropy = -(melt_gibbs(0.5, 0.5, T_c + dT)
                    - melt_gibbs(0.5, 0.5, T_c - dT)) / (2 * dT)
melting_enthalpy = melt_gibbs(0.5, 0.5, T_c) + T_c * melting_entropy
assert abs(melting_entropy - S - R * np.log(2)) < 1e-4
assert abs(melting_enthalpy - H) < 0.1

# An 80:20 sample: same start, later end; the grid step limits the end point.
start_80 = temperature_where_molten_exceeds(1e-9, 0.8, 0.2)
end_80 = temperature_where_molten_exceeds(1 - 1e-9, 0.8, 0.2)
liquid_after_start = molten_amount(0.8, 0.2, T_c + 0.02)
assert abs(start_80 - T_c) < 1e-4
assert abs(end_80 - liquidus(0.8)) < 0.05
assert abs(liquid_after_start - 2 * 0.2) < 0.005

# Neglected effect 1: liquid heat capacity larger than that of the crystal by S.
T_heat = T0 * np.exp(-R * np.log(2) / S)
found = temperature_where_molten_exceeds(1e-9, 0.5, 0.5, heat_capacity_gain=S)
assert abs(found - T_heat) < 1e-4
H_at_T_heat = H + S * (T_heat - T0)

# Neglected effect 2: non-ideal liquid, excess Gibbs energy w x (1 - x).
w = 200.0
T_excess = (H + w / 4) / (S + R * np.log(2))
found = temperature_where_molten_exceeds(1e-9, 0.5, 0.5, w=w)
assert abs(found - T_excess) < 1e-4

# Neglected effect 3: a fraction of wrong enantiomer dissolved in each crystal.
wrong = 0.01
T_solid = H / (S + R * np.log(2 * (1 - wrong)))
site_cost = R * T_solid * np.log((1 - wrong) / wrong)


def crystal_gibbs(d):
    return d * site_cost + R * T_solid * (xlogy(d, d) + xlogy(1 - d, 1 - d))


best = minimize_scalar(crystal_gibbs, bounds=(1e-6, 0.2), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x - wrong) < 1e-5
assert abs(melt_gibbs(0.5, 0.5, T_solid) - best.fun) < 1e-3

# Other solid: racemic compound, lower in enthalpy than the conglomerate.
gain = 1000.0
T_compound = (H + gain) / (S + R * np.log(2))
found = brentq(lambda T: melt_gibbs(0.5, 0.5, T) + gain, 280.0, 349.9)
assert abs(found - T_compound) < 1e-6

T_shortcut = T0 - R * T0**2 * np.log(2) / H

print(f"Enantiopure melting point T0: {T0:.1f} K")
print(f"Enantiopure fusion enthalpy: {H/1000:.1f} kJ/mol")
print(f"Gas constant R: {R:.4f} J/(mol K)")
print(f"Enantiopure fusion entropy: {S:.3f} J/(mol K)")
print(f"ln 2: {np.log(2):.5f}")
print(f"ln 2 from counting, N = {N:.0f}: {counted:.5f}")
print(f"Mixing entropy R ln 2: {R*np.log(2):.3f} J/(mol K)")
print(f"Conglomerate fusion entropy: {melting_entropy:.3f} J/(mol K)")
print(f"Conglomerate fusion enthalpy: {melting_enthalpy/1000:.3f} kJ/mol")
print(f"1/T0: {1/T0:.8f} 1/K")
print(f"R ln 2 / H: {R*np.log(2)/H:.8f} 1/K")
print(f"1/T_c: {1/T_c:.8f} 1/K")
print(f"Conglomerate melting point, formula: {T_c:.2f} K")
print(f"The same in Celsius: {T_c - zero_Celsius:.1f} deg C")
print(f"Start of melting, energy search: {start_racemic:.2f} K")
print(f"End of melting, energy search: {end_racemic:.2f} K")
print(f"Depression T0 - T_c: {T0 - T_c:.2f} K")
print(f"First-order shortcut: {T_shortcut:.2f} K")
print(f"Error of shortcut: {T_shortcut - T_c:+.2f} K")
for x in (0.9, 0.8, 0.7, 0.6):
    print(f"Liquidus temperature at x = {x:.1f}: {liquidus(x):.2f} K")
print(f"80:20 sample, start of melting, search: {start_80:.2f} K")
print(f"80:20 sample, liquid just above start: {100*liquid_after_start:.0f} %")
print(f"80:20 sample, end of melting, search: {end_80:.1f} K")
print(f"Heat capacity gain on melting, chosen: {S:.1f} J/(mol K)")
print(f"Melting point with it: {T_heat:.2f} K")
print(f"Shift from heat capacity: {T_heat - T_c:+.2f} K")
print(f"Fusion enthalpy at that point: {H_at_T_heat/1000:.2f} kJ/mol")
print(f"Liquid excess parameter w, chosen: {w:.0f} J/mol")
print(f"Shift from non-ideal liquid: {T_excess - T_c:+.2f} K")
print(f"Wrong enantiomer in crystals, chosen: {100*wrong:.0f} %")
print(f"Shift from solid solubility: {T_solid - T_c:+.2f} K")
print(f"Racemic compound stability, chosen: {gain/1000:.1f} kJ/mol")
print(f"Racemic compound melting point: {T_compound:.2f} K")
print(f"Compound minus conglomerate: {T_compound - T_c:+.2f} K")
print("finished without a failed check")
```

It prints:

```
Enantiopure melting point T0: 350.0 K
Enantiopure fusion enthalpy: 20.0 kJ/mol
Gas constant R: 8.3145 J/(mol K)
Enantiopure fusion entropy: 57.143 J/(mol K)
ln 2: 0.69315
ln 2 from counting, N = 1000000: 0.69314
Mixing entropy R ln 2: 5.763 J/(mol K)
Conglomerate fusion entropy: 62.906 J/(mol K)
Conglomerate fusion enthalpy: 20.000 kJ/mol
1/T0: 0.00285714 1/K
R ln 2 / H: 0.00028816 1/K
1/T_c: 0.00314530 1/K
Conglomerate melting point, formula: 317.93 K
The same in Celsius: 44.8 deg C
Start of melting, energy search: 317.93 K
End of melting, energy search: 317.93 K
Depression T0 - T_c: 32.07 K
First-order shortcut: 314.70 K
Error of shortcut: -3.23 K
Liquidus temperature at x = 0.9: 344.72 K
Liquidus temperature at x = 0.8: 338.99 K
Liquidus temperature at x = 0.7: 332.73 K
Liquidus temperature at x = 0.6: 325.79 K
80:20 sample, start of melting, search: 317.93 K
80:20 sample, liquid just above start: 40 %
80:20 sample, end of melting, search: 339.0 K
Heat capacity gain on melting, chosen: 57.1 J/(mol K)
Melting point with it: 316.42 K
Shift from heat capacity: -1.51 K
Fusion enthalpy at that point: 18.08 kJ/mol
Liquid excess parameter w, chosen: 200 J/mol
Shift from non-ideal liquid: +0.79 K
Wrong enantiomer in crystals, chosen: 1 %
Shift from solid solubility: +0.42 K
Racemic compound stability, chosen: 1.0 kJ/mol
Racemic compound melting point: 333.83 K
Compound minus conglomerate: +15.90 K
finished without a failed check
```
